# Passage time through a reversible linear chain: margin comments

**The claim.** One growth site on a nitride film, treated as a model system, passes through the states

$$1\rightleftharpoons 2\rightleftharpoons\cdots\rightleftharpoons n\to P .$$

State 1 is the bare site, and arrival at $P$ adds one unit to the film. From state $j$ the site moves forward at rate $f_j>0$ and back at rate $b_j\ge 0$, with $b_1=0$ and $P$ standing for state $n+1$. The turnover waiting time $T$ runs from the start in state 1 to the first arrival at $P$. With $n$ positive numbers $\Lambda_j$ fixed by the rates,

$$\varphi(s)=\langle e^{-sT}\rangle=\prod_{j=1}^n\frac{\Lambda_j}{s+\Lambda_j},\qquad \langle T\rangle=\sum_j\frac1{\Lambda_j}=\sum_{j=1}^n\frac{1}{f_jp_j}\sum_{i\le j}p_i,\qquad \mathrm{Var}\,T=\sum_j\frac1{\Lambda_j^2}.$$

Hence $CV^2=\mathrm{Var}\,T/\langle T\rangle^2\ge 1/n$, with equality if and only if all back rates vanish and all $f_j$ are equal.

**What the weights $p_j$ are.** Set $p_1=1$ and $p_{j+1}b_{j+1}=p_jf_j$. This defines them one after another when $b_2,\dots,b_n>0$. The mean contains only the ratios $p_i/p_j=\prod_{k=i+1}^{j}b_k/f_{k-1}$ with $i\le j$ (an empty product is 1), and these stay defined when a back rate is zero.

**Why the product gives the moments.** Near $s=0$, $\ln\varphi=-s\langle T\rangle+\tfrac12s^2\,\mathrm{Var}\,T+\cdots$. The product has $\ln\varphi=-\sum_j\ln(1+s/\Lambda_j)$, whose first two derivatives at $s=0$ are $-\sum_j1/\Lambda_j$ and $\sum_j1/\Lambda_j^2$. Each route below therefore has to prove the product, the mean in terms of rates, and the bound.

## Route A: the master equation and its matrix

**From rates to a determinant.** The state probabilities obey $\dot P=-KP$ with $P_1(0)=1$, where

$$K_{jj}=f_j+b_j,\qquad K_{j+1,j}=-f_j,\qquad K_{j,j+1}=-b_{j+1},$$

and all other entries are zero. The density of $T$ is $f_nP_n(t)$, so $\varphi(s)=f_n[(s+K)^{-1}]_{n1}$. By Cramer's rule this element is $(-1)^{n+1}M/\det(s+K)$, where $M$ is the determinant left after row 1 and column $n$ are struck out.

**Why the numerator has no $s$.** The remaining matrix is upper triangular with diagonal $-f_1,\dots,-f_{n-1}$. Thus $M=(-1)^{n-1}f_1\cdots f_{n-1}$, the signs cancel, and

$$\varphi(s)=\frac{f_1f_2\cdots f_n}{\det(s+K)} .$$

**Why the eigenvalues are real and positive.** Let all $b_2,\dots,b_n$ be positive and $D=\mathrm{diag}(\sqrt{p_j})$. Then $S=D^{-1}KD$ has the diagonal of $K$ and the off-diagonal elements $-\sqrt{f_jb_{j+1}}$ on both sides, so it is symmetric. For a vector with components $x_j=\sqrt{p_j}\,y_j$,

$$x^{\mathsf T}Sx=\sum_{j=1}^{n-1}f_jp_j(y_j-y_{j+1})^2+f_np_ny_n^2 .$$

This vanishes only if $y_n=0$ and all $y_j$ are equal, that is, for $x=0$. The eigenvalues $\Lambda_j$ of $K$ are therefore positive.

**Why they are distinct.** The rows of $Sx=\Lambda x$ fix $x_2,x_3,\dots$ in turn from $x_1$, because the off-diagonal elements are nonzero. Each eigenvalue thus has one independent eigenvector, and for a symmetric matrix this means that no eigenvalue repeats.

**What a zero back rate does.** If $b_k=0$, $K$ is block lower triangular, cut between states $k-1$ and $k$. Each diagonal block is the matrix of a shorter chain of the same kind. The $\Lambda_j$ are the eigenvalues of all blocks together, so they remain positive.

**Normalisation.** Since every $\Lambda_j>0$, $P(t)$ decays to zero. The site therefore reaches $P$ with probability one and $\varphi(0)=1$. This gives $f_1\cdots f_n=\det K=\prod_j\Lambda_j$, and with $\det(s+K)=\prod_j(s+\Lambda_j)$ the product formula follows.

**The mean in terms of rates.** Let $G_j=\int_0^\infty P_j\,dt$, the mean time spent in state $j$. Adding the first $j$ rate equations and integrating over time gives, for $j<n$,

$$f_jG_j-b_{j+1}G_{j+1}=1,\qquad\text{and}\qquad f_nG_n=1 .$$

With $G_j=p_jg_j$ the first relation reads $f_jp_j(g_j-g_{j+1})=1$. Hence $g_i=\sum_{j\ge i}1/(f_jp_j)$, and

$$\langle T\rangle=\sum_iG_i=\sum_i p_i\sum_{j\ge i}\frac1{f_jp_j}=\sum_j\frac1{f_jp_j}\sum_{i\le j}p_i .$$

Solving backwards from $G_n$ without dividing by any $b_k$ gives the same sum in the ratios $p_i/p_j$, so zero back rates are covered.

**The bound.** The Cauchy–Schwarz inequality gives $(\sum_j1/\Lambda_j)^2\le n\sum_j1/\Lambda_j^2$, with equality if and only if all $\Lambda_j$ coincide. A block of two or more states has distinct eigenvalues, so equality requires blocks of one state each. Then every $b_j$ with $j\ge2$ is zero, $\Lambda_j=f_j$, and the $f_j$ must be equal.

## Route B: successive first passages

**Cutting the path.** Let $\tau_j$ be the time from the first arrival at $j$ to the first arrival at $j+1$. No state can be skipped, so $T=\tau_1+\cdots+\tau_n$. By the strong Markov property the $\tau_j$ are independent, and $\varphi=\prod_j\varphi_j$ with $\varphi_j(s)=\langle e^{-s\tau_j}\rangle$.

**The first jump.** The site stays in $j$ for an exponential time of rate $f_j+b_j$, independent of the direction of the jump. After a backward jump it must pass from $j-1$ to $j$ and then start again:

$$\varphi_j=\frac{f_j+b_j\varphi_{j-1}\varphi_j}{s+f_j+b_j}\quad\Longrightarrow\quad \varphi_j=\frac{f_j}{s+f_j+b_j-b_j\varphi_{j-1}} .$$

For $j=1$ the terms with $b_1$ are absent.

**From fractions to polynomials.** Define $Q_0=1$, $Q_1=s+f_1$ and, for $j\ge2$,

$$Q_j=(s+f_j+b_j)Q_{j-1}-b_jf_{j-1}Q_{j-2}.$$

Induction gives $\varphi_j=f_jQ_{j-1}/Q_j$. The product telescopes to $\varphi=f_1\cdots f_n/Q_n$. Induction at $s=0$ gives $Q_j(0)=f_1\cdots f_j$.

**Why the roots are negative and distinct.** Let the back rates be positive. Suppose that $Q_{j-1}$ has roots $0>r_1>\cdots>r_{j-1}$, and that one root of $Q_{j-2}$ lies strictly between each neighbouring pair. Then $Q_{j-2}(r_k)$ has the sign $(-1)^{k-1}$, and $Q_j(r_k)=-b_jf_{j-1}Q_{j-2}(r_k)$ has the sign $(-1)^k$. Since $Q_j(0)>0$, one root of $Q_j$ lies in $(r_1,0)$ and one between each neighbouring pair. As $s\to-\infty$ the sign of $Q_j$ is $(-1)^j$, which puts one more root below $r_{j-1}$. These are all $j$ roots, and they continue the pattern that began with $Q_1$.

**The product again.** Call the roots of $Q_n$ $-\Lambda_j$. Then $Q_n=\prod_j(s+\Lambda_j)$ and $Q_n(0)=\prod_j\Lambda_j=f_1\cdots f_n$, which proves the product. If some $b_k=0$, the site cannot return from $k$ to $k-1$. The waiting time is then a sum of independent passages through shorter chains, whose products multiply.

**Moments without roots.** Let $m_j=\langle\tau_j\rangle$ and $u_j=\langle\tau_j^2\rangle$. Expanding $1/\varphi_j=1+m_js+(m_j^2-\tfrac12u_j)s^2+\cdots$ on one side and $(s+f_j+b_j-b_j\varphi_{j-1})/f_j$ on the other gives

$$f_jm_j=1+b_jm_{j-1},\qquad u_j=2m_j^2+\frac{b_j}{f_j}u_{j-1}.$$

Multiplied by $p_j$, the first relation becomes $f_jp_jm_j=p_j+f_{j-1}p_{j-1}m_{j-1}$. Hence $f_jp_jm_j=\sum_{i\le j}p_i$, and summing $m_j$ gives the mean. For a zero back rate, iterating the first relation directly gives the same ratios.

**The bound again.** The variances of independent times add:

$$\mathrm{Var}\,T=\sum_{j=1}^n(u_j-m_j^2)=\sum_{j=1}^nm_j^2+\sum_{j=2}^n\frac{b_j}{f_j}u_{j-1}\ \ge\ \sum_{j=1}^n m_j^2\ \ge\ \frac{\langle T\rangle^2}{n}.$$

The first inequality is an equality if and only if every $b_j$ vanishes, because $u_{j-1}>0$. The second then requires equal $m_j=1/f_j$.

**A four-state check.** The rates in this table are assumed parameters of the model site.

| $j$ | $f_j$ (1/s) | $b_j$ (1/s) | $m_j$ (s) | $\Lambda_j$ (1/s), ascending |
|---|---|---|---|---|
| 1 | 8 | 0 | 0.125 | 1.16 |
| 2 | 5 | 3 | 0.275 | 4.46 |
| 3 | 6 | 2 | 0.258 | 12.1 |
| 4 | 4 | 5 | 0.573 | 15.3 |

The eigenvalues and the first-passage recursions give the same mean, 1.23 s, and the same variance, 0.799 s². Here $CV^2=$ 0.527, above the bound $1/4$. Read backwards, the bound is $n\ge1/CV^2=$ 1.90: the waiting times of this site prove at least two states, although the model has four.

## What each route assumes

**Both routes.** The rates are constant in time, jumps join neighbouring states, every $f_j$ is positive, the site starts in state 1, and the clock stops at $P$. The weights $p_j$ are defined by rate ratios, so no equilibrium between the site and $P$ is assumed.

**Route A.** It assumes the linear master equation. The symmetric form needs positive back rates within a block, and zero back rates enter through the block structure. Its bound rests on the eigenvalues.

**Route B.** It assumes exponential holding times, a jump direction independent of the holding time, and the strong Markov property. The root pattern needs positive back rates within a segment. The moment recursions and the bound hold for $b_j\ge0$ and use no eigenvalues.